# Debugging a numerical check: Silane's zero-point energy from fundamentals, with its first anharmonic correction

```python
"""
Result under test: for silane (SiH4) half the sum of the observed fundamentals,
    Z = (h c / 2) * sum_i g_i nu_i,
is close to 0.83 eV, and a uniform relative frequency error eps shifts it by
eps * Z, about 0.2 kcal/mol for eps = 0.01.
Symbols: nu_i wavenumber and g_i degeneracy of the a1 stretch, e bend,
t2 stretch and t2 bend; x anharmonicity of one Si-H bond, whose levels are nearly
G(v) = omega (v + 1/2) - x (v + 1/2)^2.
The observed wavenumbers are rough values with two figures. The program also
computes harmonic wavenumbers with MP2 and estimates the part of the
anharmonic bias of Z that comes from the stretches.
Internal calculations use atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from pyscf import gto, scf, mp
from pyscf.data import elements
from pyscf.hessian import rhf as rhf_hessian

HARTREE_CM = sc.value("hartree-inverse meter relationship") / 100
CM_EV = 100 * sc.h * sc.c / sc.e
CM_KCAL = 100 * sc.h * sc.c * sc.N_A / (1000 * sc.calorie)
BOHR_ANGSTROM = sc.value("Bohr radius") * 1e10
AMU = sc.value("atomic mass constant") / sc.m_e
M_H, M_SI = elements.MASSES[1] * AMU, elements.MASSES[14] * AMU
MASSES = np.array([M_SI, M_H, M_H, M_H, M_H])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
DEGENERACY = np.array([1, 2, 3, 3])
density_guess = {}


def run_rhf(coords, basis):
    atoms = list(zip(["Si", "H", "H", "H", "H"], coords.tolist()))
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    mf.kernel(dm0=density_guess.get(basis))
    assert mf.converged
    density_guess[basis] = mf.make_rdm1()
    return mf


def energy(coords, basis, level):
    mf = run_rhf(coords, basis)
    if level == "RHF":
        return mf.e_tot
    return mf.e_tot + mp.MP2(mf, frozen=5).kernel()[0]


def tetrahedron(r):
    return np.vstack([np.zeros(3), r * BONDS])


def with_silicon(hydrogen_shift):
    """Add the silicon displacement that keeps the centre of mass at rest."""
    silicon = -M_H * hydrogen_shift.sum(axis=0) / M_SI
    return np.vstack([silicon, hydrogen_shift])


def harmonic_modes(basis, level):
    """Bond length, four wavenumbers and the t2 matrices from energies alone."""
    offsets = 0.06 * np.arange(-2, 3)
    values = np.array([energy(tetrahedron(2.80 + s), basis, level) for s in offsets])
    fit = np.polyfit(offsets, values - values[2], 4)
    s_min = min(np.roots(np.polyder(fit)), key=abs).real
    r_eq = 2.80 + s_min
    w_a1 = np.sqrt(np.polyval(np.polyder(fit, 2), s_min) / (4 * M_H))
    base, step = tetrahedron(r_eq), 0.04
    e0 = energy(base, basis, level)

    def rise(pattern):
        return energy(base + step * pattern, basis, level) - e0

    bend_e = with_silicon(BONDS * np.array([-1, -1, 2]))
    k_e = (rise(bend_e) + rise(-bend_e)) / step**2
    w_e = np.sqrt(k_e / np.sum(MASSES[:, None] * bend_e**2))
    shift_z = with_silicon(np.tile([0.0, 0.0, 1.0], (4, 1)))
    stretch_z = with_silicon(np.sign(BONDS[:, 2:3]) * BONDS)
    pair = [shift_z, stretch_z]
    ea, eb, eab = rise(shift_z), rise(stretch_z), rise(shift_z + stretch_z)
    v = np.array([[2 * ea, eab - ea - eb], [eab - ea - eb, 2 * eb]]) / step**2
    t = np.array([[np.sum(MASSES[:, None] * p * q) for q in pair] for p in pair])
    low, high = np.sqrt(eigh(v, t, eigvals_only=True))
    return r_eq, np.array([w_a1, w_e, high, low]) * HARTREE_CM, v, t


def half_sum(wavenumbers):
    return 0.5 * np.dot(DEGENERACY, wavenumbers)


# --- estimate from rough observed fundamentals ---
observed = np.array([2200.0, 970.0, 2200.0, 910.0])
rounding = np.array([50.0, 5.0, 50.0, 5.0])
z_obs, z_round = half_sum(observed), half_sum(rounding)
z_stretch = 0.5 * (observed[0] + 3 * observed[2])
eps = 0.01
shift = half_sum(observed * (1 + eps)) - z_obs
assert abs(z_obs * CM_EV - 0.83) < z_round * CM_EV
assert round(shift * CM_KCAL, 1) == 0.2

# --- displacement method against the full analytic Hessian, RHF level ---
r_hf, nu_hf, v_t2, t_t2 = harmonic_modes("def2-svp", "RHF")
hess = rhf_hessian.Hessian(run_rhf(tetrahedron(r_hf), "def2-svp")).kernel()
hess = hess.transpose(0, 2, 1, 3).reshape(15, 15)
root_mass = np.sqrt(np.repeat(MASSES, 3))
weighted = hess / np.outer(root_mass, root_mass)
nu_full = np.sqrt(np.linalg.eigvalsh(weighted)[6:]) * HARTREE_CM
hessian_difference = np.max(np.abs(nu_full - np.sort(np.repeat(nu_hf, DEGENERACY))))
assert hessian_difference < 4.0  # finite displacements leave about 1 cm^-1

# two per cent in every force constant is nearly one per cent in the half-sum
nu_stiff = np.sqrt(np.linalg.eigvalsh(1.02 * weighted)[6:]) * HARTREE_CM
stiff_change = nu_stiff.sum() / nu_full.sum() - 1
assert abs(stiff_change - 0.01) < 1e-4

# --- ground energy of the coupled t2 pair in a basis of uncoupled oscillators ---
inv_chol = np.linalg.inv(np.linalg.cholesky(t_t2))
k_mat = inv_chol @ v_t2 @ inv_chol.T
n_osc = 24
ladder = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
unit = np.eye(n_osc)
w_own = np.sqrt(np.diag(k_mat))
q_ops = [(ladder + ladder.T) / np.sqrt(2 * w) for w in w_own]
h_ops = [np.diag(w * (np.arange(n_osc) + 0.5)) for w in w_own]
h_pair = (np.kron(h_ops[0], unit) + np.kron(unit, h_ops[1])
          + k_mat[0, 1] * np.kron(q_ops[0], q_ops[1]))
pair_ground = np.linalg.eigvalsh(h_pair)[0] * HARTREE_CM
pair_half_sum = 0.5 * (nu_hf[2] + nu_hf[3])
assert abs(pair_ground / pair_half_sum - 1) < 1e-6

# --- MP2 harmonic wavenumbers in two basis sets ---
r_svp, nu_svp, _, _ = harmonic_modes("def2-svp", "MP2")
r_tz, nu_tz, _, _ = harmonic_modes("def2-tzvp", "MP2")
z_svp, z_tz = half_sum(nu_svp), half_sum(nu_tz)

# --- anharmonic levels of one Si-H bond ---
MU = 1 / (1 / M_H + 1 / M_SI)


def bond_levels(potential, low, high, points):
    """Levels and vectors on a uniform grid with sinc functions."""
    s = np.linspace(low, high, points)
    ds = s[1] - s[0]
    diff = np.subtract.outer(np.arange(points), np.arange(points))
    safe = np.where(diff == 0, 1, diff)
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * MU * ds**2)
    derivative = np.where(diff == 0, 0.0, sign / (safe * ds))
    levels, vectors = np.linalg.eigh(kinetic + np.diag(potential(s)))
    return levels, vectors, derivative


def bond_anharmonicity(r_eq, basis):
    s = np.linspace(-0.9, 1.3, 11)
    values = []
    for stretch in s:
        coords = tetrahedron(r_eq)
        coords[1] += stretch * BONDS[0]
        values.append(energy(coords, basis, "MP2"))
    values = np.array(values)
    fit = np.polyfit(s, values - values.min(), 10)
    fit[-1] = 0.0  # energy zero at the equilibrium bond length
    omega = np.sqrt(np.polyval(np.polyder(fit, 2), 0.0) / MU)
    levels, vectors, derivative = bond_levels(
        lambda u: np.polyval(fit, u), -0.9, 1.3, 141)
    return omega, levels, vectors, derivative


def bias(levels):
    """True zero-point energy minus half the fundamental."""
    return levels[0] - 0.5 * (levels[1] - levels[0])


_, lev_svp, _, _ = bond_anharmonicity(r_svp, "def2-svp")
w_bond, lev, vec, deriv = bond_anharmonicity(r_tz, "def2-tzvp")
nu_bond = lev[1] - lev[0]
x_bond = 0.5 * (nu_bond - (lev[2] - lev[1]))
assert nu_bond / 2 < lev[0] < w_bond / 2
# terms beyond x make the real bond differ somewhat from the 3x/4 rule
assert abs(bias(lev) / (0.75 * x_bond) - 1) < 0.3

# the 3x/4 rule on a Morse curve, where the level formula has no further terms
a_morse, d_morse = np.sqrt(2 * MU * x_bond), w_bond**2 / (4 * x_bond)
lev_morse = bond_levels(
    lambda u: d_morse * (1 - np.exp(-a_morse * u))**2, -1.2, 3.0, 241)[0]
assert abs(bias(lev_morse) / (0.75 * x_bond) - 1) < 2e-3

# four bonds coupled through the recoil of silicon: is the bias four times one bond?
n_bond = 5
h_one = np.diag(lev[:n_bond])
d_one = vec[:, :n_bond].T @ deriv @ vec[:, :n_bond]


def on_bonds(operators):
    result = np.eye(1)
    for k in range(4):
        result = np.kron(result, operators.get(k, np.eye(n_bond)))
    return result


h_four = sum(on_bonds({k: h_one}) for k in range(4))
for i in range(4):
    for j in range(i):
        recoil = np.dot(BONDS[i], BONDS[j]) / M_SI
        h_four = h_four - recoil * on_bonds({i: d_one, j: d_one})
four = np.linalg.eigvalsh(h_four)[:5]
bias_four = (four[0] - 0.5 * np.sum(four[1:] - four[0])) * HARTREE_CM
bias_total = 4 * bias(lev) * HARTREE_CM
bias_svp = 4 * bias(lev_svp) * HARTREE_CM
assert abs(bias_four / bias_total - 1) < 0.05
assert bias_total > shift

# MP2 half-sum with each stretch lowered by the anharmonic drop of the one-bond model
stretch_drop = (w_bond - nu_bond) * HARTREE_CM
z_compare = z_tz - 0.5 * 4 * stretch_drop
# MP2 error, missing bend anharmonicity and rounded inputs allow a few per cent
assert abs(z_compare / z_obs - 1) < 0.06

# --- effect of the same frequency error at process temperature ---
temperature = 900.0
kt_cm = sc.k * temperature / (100 * sc.h * sc.c)


def free_energy(wavenumbers):
    quanta = np.arange(400) + 0.5
    parts = [-kt_cm * np.log(np.sum(np.exp(-quanta * w / kt_cm))) for w in wavenumbers]
    return np.dot(DEGENERACY, parts)


shift_free = free_energy(observed * (1 + eps)) - free_energy(observed)
coth_rule = eps * np.sum(DEGENERACY * observed / 2 / np.tanh(observed / (2 * kt_cm)))
assert abs(shift_free / coth_rule - 1) < 0.01
assert shift_free > shift
factor = np.exp(shift_free / kt_cm)

names = ["a1 stretch", "e bend", "t2 stretch", "t2 bend"]
for name, g, w in zip(names, DEGENERACY, observed):
    print(f"rough observed {name}, degeneracy {g}: {w:.0f} cm^-1")
print(f"sum of nine fundamentals: {2 * z_obs:.0f} cm^-1")
print(f"half-sum Z: {z_obs:.0f} cm^-1")
print(f"half-sum Z: {z_obs * CM_EV:.3f} eV")
print(f"half-sum Z: {z_obs * CM_KCAL:.2f} kcal/mol")
print(f"largest rounding error of Z: {z_round * CM_EV:.3f} eV")
print(f"largest rounding error of Z: {z_round * CM_KCAL:.2f} kcal/mol")
print(f"share of Z from stretches: {100 * z_stretch / z_obs:.1f} per cent")
print(f"shift of Z for 1 per cent: {shift:.1f} cm^-1")
print(f"shift of Z for 1 per cent: {shift * CM_EV * 1000:.2f} meV")
print(f"shift of Z for 1 per cent: {shift * CM_KCAL:.3f} kcal/mol")
print(f"Z change for 2 per cent in force constants: {100 * stiff_change:.3f} per cent")
print(f"RHF displacement method minus Hessian, largest: {hessian_difference:.2f} cm^-1")
print(f"RHF t2 pair, diagonalized ground energy: {pair_ground:.2f} cm^-1")
print(f"RHF t2 pair, half-sum: {pair_half_sum:.2f} cm^-1")
print(f"MP2 bond length def2-SVP: {r_svp * BOHR_ANGSTROM:.4f} angstrom")
print(f"MP2 bond length def2-TZVP: {r_tz * BOHR_ANGSTROM:.4f} angstrom")
for name, small, large in zip(names, nu_svp, nu_tz):
    print(f"MP2 harmonic {name}, SVP / TZVP: {small:.0f} / {large:.0f} cm^-1")
print(f"MP2 harmonic zero-point energy def2-SVP: {z_svp * CM_EV:.4f} eV")
print(f"MP2 harmonic zero-point energy def2-TZVP: {z_tz * CM_EV:.4f} eV")
print(f"basis shift, TZVP minus SVP: {(z_tz - z_svp) * CM_KCAL:.3f} kcal/mol")
print(f"one bond, harmonic wavenumber (TZVP): {w_bond * HARTREE_CM:.1f} cm^-1")
print(f"one bond, fundamental (TZVP): {nu_bond * HARTREE_CM:.1f} cm^-1")
print(f"one bond, zero-point energy (TZVP): {lev[0] * HARTREE_CM:.1f} cm^-1")
print(f"one bond, anharmonicity x (TZVP): {x_bond * HARTREE_CM:.1f} cm^-1")
print(f"one bond, bias from levels: {bias(lev) * HARTREE_CM:.1f} cm^-1")
print(f"one bond, bias from 3x/4: {0.75 * x_bond * HARTREE_CM:.1f} cm^-1")
print(f"four bonds, 4 times one-bond bias (TZVP): {bias_total:.1f} cm^-1")
print(f"four bonds, bias with recoil coupling (TZVP): {bias_four:.1f} cm^-1")
print(f"four bonds, 4 times one-bond bias (SVP): {bias_svp:.1f} cm^-1")
print(f"stretch bias of Z (TZVP): {bias_total * CM_KCAL:.3f} kcal/mol")
print(f"stretch bias divided by 1 per cent shift: {bias_total / shift:.2f}")
print(f"MP2 half-sum with stretches lowered: {z_compare * CM_EV:.3f} eV")
print(f"its excess over observed Z: {100 * (z_compare / z_obs - 1):.1f} per cent")
print(f"rough process temperature: {temperature:.0f} K")
print(f"free-energy shift for 1 per cent: {shift_free * CM_KCAL:.3f} kcal/mol")
print(f"coth formula for this shift: {coth_rule * CM_KCAL:.3f} kcal/mol")
print(f"factor exp(shift/RT) in an equilibrium constant: {factor:.3f}")
print("no test failed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 109, in <module>
    assert hessian_difference < 4.0  # finite displacements leave about 1 cm^-1
           ^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The displacement method for the t2 pair used two patterns that both stretch the bonds, so the soft bend came out as a small difference of large terms. An estimate of the fourth-order energy terms puts the resulting error in the bend near 8 cm^-1, above the 4 cm^-1 limit. The pair now consists of a pure bond stretch and a motion perpendicular to the bonds, and their coupling comes from a difference of opposite displacements that cancels the leading mixed error. All tolerances are unchanged; the half-sum test of the coupled pair now uses coordinates turned by 45 degrees, since the new patterns alone would be weakly coupled and test little.

The change:

```diff
@@ -52,8 +52,8 @@
 
 
-def with_silicon(hydrogen_shift):
-    """Add the silicon displacement that keeps the centre of mass at rest."""
-    silicon = -M_H * hydrogen_shift.sum(axis=0) / M_SI
-    return np.vstack([silicon, hydrogen_shift])
+def centred(relative_shift):
+    """Hydrogen shifts relative to silicon, with the centre of mass at rest."""
+    shifts = np.vstack([np.zeros(3), relative_shift])
+    return shifts - MASSES @ shifts / MASSES.sum()
 
 
@@ -72,12 +72,16 @@
         return energy(base + step * pattern, basis, level) - e0
 
-    bend_e = with_silicon(BONDS * np.array([-1, -1, 2]))
+    bend_e = centred(BONDS * np.array([-1, -1, 2]))
     k_e = (rise(bend_e) + rise(-bend_e)) / step**2
     w_e = np.sqrt(k_e / np.sum(MASSES[:, None] * bend_e**2))
-    shift_z = with_silicon(np.tile([0.0, 0.0, 1.0], (4, 1)))
-    stretch_z = with_silicon(np.sign(BONDS[:, 2:3]) * BONDS)
-    pair = [shift_z, stretch_z]
-    ea, eb, eab = rise(shift_z), rise(stretch_z), rise(shift_z + stretch_z)
-    v = np.array([[2 * ea, eab - ea - eb], [eab - ea - eb, 2 * eb]]) / step**2
+    # t2 pair along z: pure bond stretch, and motion perpendicular to the bonds;
+    # by symmetry the energy is even in a joint reversal of both
+    stretch_z = centred(np.sign(BONDS[:, 2:3]) * BONDS)
+    bend_z = centred(np.array([0.0, 0.0, 1.0]) - BONDS[:, 2:3] * BONDS)
+    pair = [stretch_z, bend_z]
+    v_ss = 2 * rise(stretch_z) / step**2
+    v_bb = 2 * rise(bend_z) / step**2
+    v_sb = (rise(stretch_z + bend_z) - rise(stretch_z - bend_z)) / (2 * step**2)
+    v = np.array([[v_ss, v_sb], [v_sb, v_bb]])
     t = np.array([[np.sum(MASSES[:, None] * p * q) for q in pair] for p in pair])
     low, high = np.sqrt(eigh(v, t, eigvals_only=True))
@@ -107,5 +111,6 @@
 nu_full = np.sqrt(np.linalg.eigvalsh(weighted)[6:]) * HARTREE_CM
 hessian_difference = np.max(np.abs(nu_full - np.sort(np.repeat(nu_hf, DEGENERACY))))
-assert hessian_difference < 4.0  # finite displacements leave about 1 cm^-1
+# finite displacements leave an error of the order of 1 cm^-1
+assert hessian_difference < 4.0, (nu_full, nu_hf)
 
 # two per cent in every force constant is nearly one per cent in the half-sum
@@ -116,5 +121,6 @@
 # --- ground energy of the coupled t2 pair in a basis of uncoupled oscillators ---
 inv_chol = np.linalg.inv(np.linalg.cholesky(t_t2))
-k_mat = inv_chol @ v_t2 @ inv_chol.T
+turn = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2)  # mixes stretch and bend
+k_mat = turn @ inv_chol @ v_t2 @ inv_chol.T @ turn.T
 n_osc = 24
 ladder = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
```

Output now:

```
rough observed a1 stretch, degeneracy 1: 2200 cm^-1
rough observed e bend, degeneracy 2: 970 cm^-1
rough observed t2 stretch, degeneracy 3: 2200 cm^-1
rough observed t2 bend, degeneracy 3: 910 cm^-1
sum of nine fundamentals: 13470 cm^-1
half-sum Z: 6735 cm^-1
half-sum Z: 0.835 eV
half-sum Z: 19.26 kcal/mol
largest rounding error of Z: 0.014 eV
largest rounding error of Z: 0.32 kcal/mol
share of Z from stretches: 65.3 per cent
shift of Z for 1 per cent: 67.3 cm^-1
shift of Z for 1 per cent: 8.35 meV
shift of Z for 1 per cent: 0.193 kcal/mol
Z change for 2 per cent in force constants: 0.995 per cent
RHF displacement method minus Hessian, largest: 0.73 cm^-1
RHF t2 pair, diagonalized ground energy: 1673.34 cm^-1
RHF t2 pair, half-sum: 1673.34 cm^-1
MP2 bond length def2-SVP: 1.4808 angstrom
MP2 bond length def2-TZVP: 1.4767 angstrom
MP2 harmonic a1 stretch, SVP / TZVP: 2322 / 2303 cm^-1
MP2 harmonic e bend, SVP / TZVP: 1005 / 1000 cm^-1
MP2 harmonic t2 stretch, SVP / TZVP: 2327 / 2311 cm^-1
MP2 harmonic t2 bend, SVP / TZVP: 959 / 950 cm^-1
MP2 harmonic zero-point energy def2-SVP: 0.8796 eV
MP2 harmonic zero-point energy def2-TZVP: 0.8731 eV
basis shift, TZVP minus SVP: -0.149 kcal/mol
one bond, harmonic wavenumber (TZVP): 2311.1 cm^-1
one bond, fundamental (TZVP): 2250.6 cm^-1
one bond, zero-point energy (TZVP): 1149.3 cm^-1
one bond, anharmonicity x (TZVP): 29.8 cm^-1
one bond, bias from levels: 24.0 cm^-1
one bond, bias from 3x/4: 22.3 cm^-1
four bonds, 4 times one-bond bias (TZVP): 95.9 cm^-1
four bonds, bias with recoil coupling (TZVP): 95.9 cm^-1
four bonds, 4 times one-bond bias (SVP): 98.1 cm^-1
stretch bias of Z (TZVP): 0.274 kcal/mol
stretch bias divided by 1 per cent shift: 1.42
MP2 half-sum with stretches lowered: 0.858 eV
its excess over observed Z: 2.8 per cent
rough process temperature: 900 K
free-energy shift for 1 per cent: 0.238 kcal/mol
coth formula for this shift: 0.239 kcal/mol
factor exp(shift/RT) in an equilibrium constant: 1.143
no test failed
```
